\section*{Two-Electron Contact Terms of the Breit-Pauli Hamiltonian}

\section*{Problem}

Two electrons interact by exchanging one photon. To relative order $\alpha^2$ this adds several terms to the Coulomb repulsion, and some of them act only when the electrons are at the same point. The task is to find these contact terms and their combined effect on states that obey the Pauli principle.

Atomic units are used: $\hbar=m_e=e=1$, the speed of light is $c=1/\alpha$, and $\alpha$ is the fine-structure constant. The spins are $\mathbf s_i=\boldsymbol\sigma_i/2$, and $\mathbf r=\mathbf r_1-\mathbf r_2$. The electron is a Dirac particle with $g=2$; radiative corrections are left out.

The starting point is the exchange amplitude in Coulomb gauge. Electron 1 receives momentum $\mathbf q$, electron 2 loses it, and no energy is transferred:
\begin{equation}
V(\mathbf q)=\frac{4\pi}{q^2}\left[\rho_1\rho_2-\mathbf j_1^{\perp}\cdot\mathbf j_2^{\perp}\right],
\qquad \rho=u'^\dagger u,\quad \mathbf j=u'^\dagger\mathbf a\,u .
\label{eq:amp}
\end{equation}
Here $u$ and $u'$ are the Dirac spinors before and after the exchange, normalized to $u^\dagger u=1$, $\mathbf a$ denotes the three Dirac velocity matrices in units of $c$, and $\perp$ marks the part perpendicular to $\mathbf q$. The first term is the repulsion of charges and the second the magnetic interaction of currents. The potential in space is
\begin{equation}
V(\mathbf r)=\int\frac{d^3q}{(2\pi)^3}\,e^{i\mathbf q\cdot\mathbf r}\,V(\mathbf q),
\label{eq:ft}
\end{equation}
so a constant $C$ in $V(\mathbf q)$ becomes $C\,\delta(\mathbf r)$.

\begin{enumerate}
\item[(a)] Take zero mean momentum: electron 1 goes from $-\mathbf q/2$ to $\mathbf q/2$, electron 2 from $\mathbf q/2$ to $-\mathbf q/2$. Find the contact terms of order $\alpha^2$.
\item[(b)] What coefficient multiplies $\alpha^2\delta(\mathbf r)$ when the two spins form a singlet, and when they form a triplet?
\item[(c)] Find a spin-free operator with the same matrix elements as the sum of the contact terms between antisymmetric states. What is the energy shift of a singlet, and of a triplet?
\item[(d)] Evaluate the shift for the helium ground state with both electrons in the orbital $\phi=\sqrt{\zeta^3/\pi}\,e^{-\zeta r}$, where $\zeta$ minimizes the nonrelativistic energy.
\end{enumerate}

Setting the mean momentum to zero discards the terms that contain it. They form the spin-orbit and orbit-orbit operators, which are kept separate here.

\section*{Hints}

\begin{enumerate}
\item[(a)] The lower half of a slow electron's spinor is $\tfrac{\alpha}{2}\,\boldsymbol\sigma\cdot\mathbf p$ times the upper half. The normalization factor also contributes at order $\alpha^2$. In the current term, separate the average over the directions of $\mathbf q$ from the rest.
\item[(b)] Square $\mathbf S=\mathbf s_1+\mathbf s_2$.
\item[(c)] Write the Pauli principle for $\mathbf r_1=\mathbf r_2$. Which of the four spin components can survive?
\item[(d)] The expectation value of $\delta(\mathbf r)$ is the integral of $\phi^4$. The repulsion energy scales linearly with $\zeta$.
\end{enumerate}

\section*{Solution}

\subsection*{(a) The contact terms}

A free positive-energy spinor with two-component spin state $\chi$ is
\begin{equation}
u(\mathbf p)=N\begin{pmatrix}\chi\\[2pt] \dfrac{c\,\boldsymbol\sigma\cdot\mathbf p}{E+c^2}\,\chi\end{pmatrix},
\qquad E=\sqrt{c^2p^2+c^4}.
\end{equation}
For $p\ll c$ the energy is $E\approx c^2$, so the factor in the lower half is $c/(2c^2)=\alpha/2$. Since $(\boldsymbol\sigma\cdot\mathbf p)^2=p^2$, normalization requires $N^2(1+\alpha^2p^2/4)=1$, that is, $N^2\approx1-\alpha^2p^2/4$. Both momenta of each electron have length $q/2$, which gives $N^2\approx1-\alpha^2q^2/16$ before and after the exchange.

\paragraph{Charge.} For electron 1, with the spin states $\chi$ stripped off,
\begin{align}
\rho_1&=N^2\left[1+\frac{\alpha^2}{4}\left(\boldsymbol\sigma_1\cdot\frac{\mathbf q}{2}\right)\left(-\boldsymbol\sigma_1\cdot\frac{\mathbf q}{2}\right)\right]\nonumber\\
&\approx\left(1-\frac{\alpha^2q^2}{16}\right)\left(1-\frac{\alpha^2q^2}{16}\right)
\approx1-\frac{\alpha^2q^2}{8}.
\end{align}
One half of the correction comes from the normalization and the other half from the lower components. Electron 2 has the opposite $\mathbf q$ and the same $\rho$. Therefore
\begin{equation}
\frac{4\pi}{q^2}\rho_1\rho_2\approx\frac{4\pi}{q^2}\left(1-\frac{\alpha^2q^2}{4}\right)=\frac{4\pi}{q^2}-\pi\alpha^2 .
\end{equation}
The first term is the Coulomb repulsion $1/r$. The constant is the two-electron Darwin term,
\begin{equation}
H_{\rm D}=-\pi\alpha^2\,\delta(\mathbf r).
\label{eq:darwin}
\end{equation}
It is negative because each charge acts as if slightly spread out, which weakens the repulsion at short distance.

\paragraph{Current.} The matrices $\mathbf a$ connect upper and lower halves through $\boldsymbol\sigma$. To lowest order $N=1$, and for electron 1
\begin{align}
j_{1,i}&=\frac{\alpha}{2}\left[\sigma_{1i}\left(-\boldsymbol\sigma_1\cdot\frac{\mathbf q}{2}\right)+\left(\boldsymbol\sigma_1\cdot\frac{\mathbf q}{2}\right)\sigma_{1i}\right]
=\frac{\alpha}{4}\,q_j\,[\sigma_{1j},\sigma_{1i}]\nonumber\\
&=\frac{i\alpha}{2}\,\varepsilon_{jik}\,q_j\sigma_{1k}
=\frac{i\alpha}{2}\,(\boldsymbol\sigma_1\times\mathbf q)_i ,
\end{align}
with repeated indices summed. The second line uses $[\sigma_j,\sigma_i]=2i\varepsilon_{jik}\sigma_k$ and the cyclic symmetry $\varepsilon_{jik}=\varepsilon_{ikj}$. For electron 2 the sign of $\mathbf q$ is reversed, so $\mathbf j_2=-\tfrac{i\alpha}{2}\boldsymbol\sigma_2\times\mathbf q$. Both currents are already perpendicular to $\mathbf q$. In their product the factor $-i^2=+1$ appears:
\begin{equation}
\mathbf j_1\cdot\mathbf j_2=\frac{\alpha^2}{4}(\boldsymbol\sigma_1\times\mathbf q)\cdot(\boldsymbol\sigma_2\times\mathbf q).
\end{equation}
With the unit vector $\hat{\mathbf q}=\mathbf q/q$ and the identity $(\mathbf A\times\hat{\mathbf q})\cdot(\mathbf B\times\hat{\mathbf q})=\mathbf A\cdot\mathbf B-(\mathbf A\cdot\hat{\mathbf q})(\mathbf B\cdot\hat{\mathbf q})$,
\begin{equation}
-\frac{4\pi}{q^2}\,\mathbf j_1\cdot\mathbf j_2
=-\pi\alpha^2\left[\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2-(\boldsymbol\sigma_1\cdot\hat{\mathbf q})(\boldsymbol\sigma_2\cdot\hat{\mathbf q})\right].
\label{eq:ss}
\end{equation}

This does not depend on the length of $\mathbf q$, but it does depend on its direction. Split $\hat q_i\hat q_j=\tfrac13\delta_{ij}+(\hat q_i\hat q_j-\tfrac13\delta_{ij})$. The first part is the directional average: the average must be proportional to $\delta_{ij}$, and its trace is $\hat{\mathbf q}^2=1$. It turns the bracket in (\ref{eq:ss}) into $\tfrac23\boldsymbol\sigma_1\cdot\boldsymbol\sigma_2=\tfrac83\,\mathbf s_1\cdot\mathbf s_2$, a constant in $\mathbf q$. This is the spin-spin contact term,
\begin{equation}
H_{\rm SSC}=-\frac{8\pi}{3}\alpha^2\,\mathbf s_1\cdot\mathbf s_2\,\delta(\mathbf r).
\label{eq:ssc}
\end{equation}

The traceless part gives no further contact term. Such a term would be $T_{ij}\,\delta(\mathbf r)$ with a constant, traceless, symmetric $T_{ij}$. It would have to be the same in every rotated frame, hence proportional to $\delta_{ij}$, and with zero trace it vanishes. What the traceless part does give follows from the Coulomb potential. Since $4\pi/q^2$ transforms into $1/r$, the factor $\hat q_i\hat q_j$ transforms into $-\frac{1}{4\pi}\partial_i\partial_j\frac1r$, which for $r\neq0$ equals $-\frac{1}{4\pi}(3\hat r_i\hat r_j-\delta_{ij})/r^3$. Multiplied by $\pi\alpha^2\sigma_{1i}\sigma_{2j}$ this becomes
\begin{equation}
H_{\rm T}=\frac{\alpha^2}{r^3}\left[\mathbf s_1\cdot\mathbf s_2-3(\mathbf s_1\cdot\hat{\mathbf r})(\mathbf s_2\cdot\hat{\mathbf r})\right],
\end{equation}
the interaction of two magnetic dipoles at a distance. Near $r=0$ its angular integral is to be taken before the radial one. It is not part of the contact sum.

\subsection*{(b) Coefficients for the two spin states}

From $\mathbf S^2=\mathbf s_1^2+\mathbf s_2^2+2\,\mathbf s_1\cdot\mathbf s_2$ and $\mathbf s_1^2=\mathbf s_2^2=\tfrac34$,
\begin{equation}
\mathbf s_1\cdot\mathbf s_2=\frac12\left[S(S+1)-\frac32\right]=
\begin{cases}-\tfrac34,&S=0,\\[2pt] +\tfrac14,&S=1.\end{cases}
\end{equation}
The coefficients of $\alpha^2\delta(\mathbf r)$ in $H_{\rm D}+H_{\rm SSC}$ are therefore
\begin{align}
S=0:&\quad-\pi-\frac{8\pi}{3}\left(-\frac34\right)=-\pi+2\pi=+\pi,\\
S=1:&\quad-\pi-\frac{8\pi}{3}\left(+\frac14\right)=-\pi-\frac{2\pi}{3}=-\frac{5\pi}{3}.
\label{eq:tripcoef}
\end{align}
In the singlet the spin-spin part is twice as large as the Darwin part and of opposite sign. In the triplet the two parts have the same sign and do not cancel. If triplets have no shift, the reason must lie in their spatial wave function.

The numerical check evaluates (\ref{eq:amp}) with unexpanded Dirac spinors at $q=1\,\mathrm{bohr}^{-1}$, subtracts the Coulomb term $4\pi/q^2$, divides by $\alpha^2$, and averages over $\mathbf q$ along three orthogonal axes, which removes the traceless part. It finds $0.99999\,\pi$ and $-1.66664\,\pi$. The small differences from $\pi$ and $-5\pi/3$ are of the size expected from the neglected terms of relative order $\alpha^2q^2$.

\subsection*{(c) The effect of antisymmetry}

Let $\Psi(\mathbf r_1\sigma_1;\mathbf r_2\sigma_2)$ be antisymmetric under exchange of the electrons and continuous at $\mathbf r_1=\mathbf r_2$, so that its value there is well defined. The labels $\sigma_i$ now take the values $\uparrow,\downarrow$. At a common point $\mathbf R$ the exchange leaves the positions unchanged and swaps the spin labels:
\begin{equation}
\Psi(\mathbf R\sigma_1;\mathbf R\sigma_2)=-\Psi(\mathbf R\sigma_2;\mathbf R\sigma_1).
\end{equation}
For equal labels this says that a number equals its own negative, so the $\uparrow\uparrow$ and $\downarrow\downarrow$ components vanish. The $\uparrow\downarrow$ and $\downarrow\uparrow$ components are opposite. What remains is
\begin{equation}
\Psi\big|_{\mathbf r_1=\mathbf r_2=\mathbf R}=g(\mathbf R)\,\frac{|\uparrow\downarrow\rangle-|\downarrow\uparrow\rangle}{\sqrt2},
\end{equation}
a spin singlet with some amplitude $g(\mathbf R)$. This holds even when $\Psi$ as a whole is a mixture of singlet and triplet. At contact $\mathbf s_1\cdot\mathbf s_2$ may thus be replaced by $-\tfrac34$:
\begin{equation}
\delta(\mathbf r)\,\mathbf s_1\cdot\mathbf s_2\,\Psi=-\frac34\,\delta(\mathbf r)\,\Psi .
\label{eq:key}
\end{equation}
For two such states $\Phi$ and $\Psi$,
\begin{equation}
\langle\Phi|H_{\rm D}+H_{\rm SSC}|\Psi\rangle
=(-\pi+2\pi)\,\alpha^2\langle\Phi|\delta(\mathbf r)|\Psi\rangle
=\langle\Phi|\,{+\pi\alpha^2}\,\delta(\mathbf r)\,|\Psi\rangle .
\label{eq:result}
\end{equation}
The spin-free operator asked for is $+\pi\alpha^2\delta(\mathbf r_1-\mathbf r_2)$.

\paragraph{Singlets.} The spin function is antisymmetric, so the spatial function $\psi(\mathbf r_1,\mathbf r_2)$ is symmetric and may be nonzero at contact. With $\psi$ normalized, the first-order shift is
\begin{equation}
\Delta E=\pi\alpha^2\int|\psi(\mathbf R,\mathbf R)|^2\,d^3R\;\ge0 .
\label{eq:shift}
\end{equation}
The integral is the contact density $\langle\delta(\mathbf r)\rangle$. The shift is positive unless $\psi$ vanishes wherever the electrons meet.

\paragraph{Triplets.} The spin function is symmetric, so $\psi(\mathbf r_1,\mathbf r_2)=-\psi(\mathbf r_2,\mathbf r_1)$. Setting both positions to $\mathbf R$ gives $\psi(\mathbf R,\mathbf R)=0$, and the shift is zero. Each contact term vanishes separately, although its coefficient in (\ref{eq:tripcoef}) does not.

\paragraph{Where the result stops.} Equation (\ref{eq:result}) concerns matrix elements between continuous functions, as needed in first-order perturbation theory. Taken alone, the delta function cannot be carried to second order in a state that is nonzero at contact. The kinetic energy of relative motion is $-\nabla_r^2$, because the reduced mass is $\tfrac12$. Near contact the first-order correction $\psi_1$ must therefore satisfy $-\nabla_r^2\psi_1\approx-\pi\alpha^2\delta(\mathbf r)\,\psi$. Since $-\nabla^2(1/r)=4\pi\delta(\mathbf r)$, this gives $\psi_1\approx-\alpha^2\psi/(4r)$. The second-order energy would need $\psi_1$ at $r=0$, where it is infinite.

\subsection*{(d) Helium}

\paragraph{The exponent.} Since $|\nabla\phi|=\zeta\phi$, each electron has kinetic energy $\zeta^2/2$. The mean inverse distance from the nucleus is
\begin{equation}
\left\langle\frac1r\right\rangle=4\zeta^3\int_0^\infty r\,e^{-2\zeta r}dr=\frac{4\zeta^3}{4\zeta^2}=\zeta ,
\end{equation}
so each electron has nuclear attraction $-2\zeta$. For the repulsion take $\zeta=1$ first. The charge density $e^{-2r}/\pi$ of one electron produces at radius $r$ a potential from the charge inside and from the shells outside:
\begin{align}
v(r)&=\frac1r\int_0^r4s^2e^{-2s}ds+\int_r^\infty4s\,e^{-2s}ds\nonumber\\
&=\frac{1-(1+2r+2r^2)e^{-2r}}{r}+(1+2r)e^{-2r}
=\frac1r-\left(1+\frac1r\right)e^{-2r}.
\end{align}
The repulsion energy at unit exponent is then
\begin{align}
J&=4\int_0^\infty r^2e^{-2r}v(r)\,dr
=4\left[\int_0^\infty re^{-2r}dr-\int_0^\infty(r^2+r)e^{-4r}dr\right]\nonumber\\
&=4\left[\frac14-\frac1{32}-\frac1{16}\right]=\frac58 .
\end{align}
For general $\zeta$ all lengths shrink by $1/\zeta$, so the repulsion is $\tfrac58\zeta$. The total energy and its minimum are
\begin{equation}
E(\zeta)=\zeta^2-4\zeta+\frac58\zeta,\qquad
2\zeta-4+\frac58=0\;\Rightarrow\;\zeta=\frac{27}{16}=1.6875 .
\end{equation}

\paragraph{The shift.} With $\psi=\phi(r_1)\phi(r_2)$ the contact density is
\begin{equation}
\int\phi^4\,d^3R=\frac{\zeta^6}{\pi^2}\,4\pi\int_0^\infty R^2e^{-4\zeta R}dR
=\frac{4\zeta^6}{\pi}\cdot\frac{2}{(4\zeta)^3}=\frac{\zeta^3}{8\pi}=0.1912\ \mathrm{bohr}^{-3}.
\end{equation}
By (\ref{eq:shift}), with $\alpha^2=5.3251\times10^{-5}$,
\begin{equation}
\Delta E=\frac{\alpha^2\zeta^3}{8}=\frac{5.3251\times10^{-5}\times4.8054}{8}
=31.99\ \mu\mathrm{hartree},
\end{equation}
or $7.02\ \mathrm{cm}^{-1}$. It is the sum of a Darwin part of $-31.99$ and a spin-spin part of $+63.97\ \mu$hartree.

\paragraph{How good is the model?} A product of two orbitals ignores correlation: the position of one electron does not influence where the other is found. The contact density is sensitive to this. The table compares Hartree--Fock (HF), which uses the best single orbital within the basis, with full configuration interaction (FCI), which uses the best two-electron function within the same basis.

\begin{center}
\begin{tabular}{lcc}
Ground state of He & $\langle\delta(\mathbf r)\rangle$ (bohr$^{-3}$) & $\Delta E$ ($\mu$hartree)\\ \hline
HF, aug-cc-pVQZ & 0.191 & 31.9\\
FCI, aug-cc-pVTZ & 0.132 & 22.0\\
FCI, aug-cc-pVQZ & 0.125 & 20.8
\end{tabular}
\end{center}

In the larger basis correlation reduces the contact density to $0.65$ of its HF value. The one-exponential shift is about $1.5$ times the FCI shift of $20.8\ \mu$hartree, or $4.6\ \mathrm{cm}^{-1}$. That FCI value is not a basis-set limit: the contact density falls by 5.5 per cent from the smaller basis to the larger and is still far from converged. Wave functions that depend explicitly on the distance between the electrons give about $0.106\ \mathrm{bohr}^{-3}$, a shift of $17.8\ \mu$hartree. The FCI value in the larger basis is thus about 17 per cent too high, and the one-exponential shift is about $1.8$ times the converged one. The calculation also keeps the nucleus fixed and uses nonrelativistic wave functions.

The same FCI calculation, made without imposing any exchange symmetry, gives the excited states. The lowest triplet has a contact density of zero to within rounding. The next singlet has a contact density much smaller than in the ground state but not zero: $0.017\ \mathrm{bohr}^{-3}$ in the smaller basis and $0.014\ \mathrm{bohr}^{-3}$ in the larger. These values are only qualitative, largely because both bases are too compact for the diffuse outer electron. Explicitly correlated wave functions give about $0.0087\ \mathrm{bohr}^{-3}$, a shift of about $1.45\ \mu$hartree, whereas the larger basis would give $2.4\ \mu$hartree.

\section*{Variation 1: many electrons in a determinant}

\emph{Find the contact shift of a single Slater determinant whose orbitals each have spin up or spin down.}

The argument of part (c) applies to any pair $i,j$ with the other electrons held fixed, because the full wave function changes sign when $i$ and $j$ are exchanged. The contact terms therefore act as $\pi\alpha^2\sum_{i<j}\delta(\mathbf r_i-\mathbf r_j)$. The numerical check tests the underlying relation (\ref{eq:key}) on a three-electron determinant with mixed-spin orbitals.

For a pair of occupied orbitals $\phi_a,\phi_b$, the expectation value of the delta function is a direct term minus an exchange term. At contact both spatial integrals equal $\int|\phi_a|^2|\phi_b|^2d^3R$. For equal spins they cancel. For opposite spins the exchange term is zero, because the spin functions are orthogonal, and the direct term remains. Summing over pairs gives
\begin{equation}
\Delta E=\pi\alpha^2\int n_\uparrow(\mathbf R)\,n_\downarrow(\mathbf R)\,d^3R ,
\end{equation}
where $n_\uparrow$ and $n_\downarrow$ are the densities of the two spins. For helium, $n_\uparrow=n_\downarrow=\phi^2$ returns part (d). A fully spin-polarized determinant has no shift.

\section*{Variation 2: distinguishable particles}

\emph{Suppose the two particles had the charge, mass and $g$ factor of the electron but were distinguishable. What would the contact shifts be if both occupied the orbital of part (d)?}

Parts (a) and (b) did not use antisymmetry, so their coefficients stand. Part (c) no longer applies, and a triplet spin state may now accompany the symmetric function $\phi(r_1)\phi(r_2)$. The singlet shift remains $31.99\ \mu$hartree. The triplet shift is
\begin{equation}
-\frac{5\pi}{3}\alpha^2\cdot\frac{\zeta^3}{8\pi}=-\frac53\times31.99\ \mu\mathrm{hartree}=-53.3\ \mu\mathrm{hartree}.
\end{equation}
The singlet would lie above the triplet by $\tfrac{8\pi}{3}\alpha^2\langle\delta(\mathbf r)\rangle=85.3\ \mu$hartree. This splitting comes entirely from the spin-spin term, since the Darwin term shifts both states equally. For real electrons the Pauli principle excludes this triplet state.

\section*{Computed values}
\begin{verbatim}
alpha = 0.007297353
alpha^2 = 5.325135e-05
1 hartree = 219474.631 cm^-1
Dirac spinors, singlet coefficient / pi = 0.99999
Dirac spinors, triplet coefficient / pi = -1.66664
3 electrons, |(s1.s2+3/4)Psi|, touching = 5.1e-16
3 electrons, |(s1.s2+3/4)Psi|, apart = 0.792
He, one exponential orbital:
  repulsion J at unit exponent = 0.625000 hartree
  zeta = 1.687500 bohr^-1
  contact density = 0.191202 bohr^-3
  Darwin = -31.987 microhartree
  spin-spin contact = 63.974 microhartree
  sum = 31.987 microhartree
  sum = 7.020 cm^-1
He, aug-cc-pvtz, 23 basis functions:
  HF energy = -2.861183 hartree
  HF contact density = 0.19046 bohr^-3
  HF contact sum = 31.86 microhartree
  FCI ground singlet: energy = -2.900598 hartree
    contact density = 0.13177 bohr^-3
    contact sum = 22.044 microhartree
    contact sum = 4.8382 cm^-1
  FCI lowest triplet: energy = -2.169894 hartree
    contact density = 5e-32 bohr^-3 (rounding)
  FCI next singlet: energy = -2.131224 hartree
    contact density = 0.01662 bohr^-3
    contact sum = 2.780 microhartree
    contact sum = 0.6102 cm^-1
  FCI/HF contact density, ground = 0.692
He, aug-cc-pvqz, 46 basis functions:
  HF energy = -2.861522 hartree
  HF contact density = 0.19056 bohr^-3
  HF contact sum = 31.88 microhartree
  FCI ground singlet: energy = -2.902534 hartree
    contact density = 0.12454 bohr^-3
    contact sum = 20.835 microhartree
    contact sum = 4.5729 cm^-1
  FCI lowest triplet: energy = -2.172216 hartree
    contact density = 4e-31 bohr^-3 (rounding)
  FCI next singlet: energy = -2.135718 hartree
    contact density = 0.01439 bohr^-3
    contact sum = 2.407 microhartree
    contact sum = 0.5282 cm^-1
  FCI/HF contact density, ground = 0.654
\end{verbatim}
